**Pair generation by a two-step centre in depleted silicon**

A centre that emits electrons at rate e_n when filled and holes at rate e_p when empty supplies G = e_n e_p/(e_n + e_p) pairs per second in the long run, provided recapture is negligible. For e_n = 200 and e_p = 50 per second, G is 40 per second. The program asserts that numerical integration of the rate equations reproduces the occupancy and both emission counts, and that simulated random waiting times agree with G within five standard errors. The simulation gives 40.01 per second with a standard error of 0.07. A root search tests the net pair rate when capture is included. Further assertions test the Coulomb barrier lowering, the tunnelling exponent and the temperature scaling of thermal emission. For the model waveguide, the output gives a dark current of about 0.70 pA from the centres and sizes the effects of field, heat, weak light and surfaces using simplified formulas and rough material coefficients. The printed tunnelling enhancement is not physical: its semiclassical formula fails at this field. The exact density of states for the same mass and field gives a factor of about 1.003, so tunnelling leaves G near 40 per second.

## Program and output

```python
"""
Result under test: a centre that alternately emits an electron (rate e_n
when filled) and a hole (rate e_p when empty) supplies, without recapture,
G = e_n*e_p/(e_n+e_p) electron-hole pairs per second in the long run.
f is the probability that the centre is filled; N_n and N_p are the mean
numbers of emitted electrons and holes. n and p are free-carrier densities,
c_n and c_p capture coefficients, and n_i the intrinsic carrier density.
The example is a depleted silicon waveguide with rough material parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar


def pair_rate(e_n, e_p):
    return e_n * e_p / (e_n + e_p)


def mean_counts(t, e_n, e_p, f_start):
    total = e_n + e_p
    f_steady = e_p / total
    decay = np.exp(-total * t)
    f = f_steady + (f_start - f_steady) * decay
    shift = (f_start - f_steady) * (1 - decay) / total
    steady = pair_rate(e_n, e_p) * t
    return f, steady + e_n * shift, steady - e_p * shift


def net_rate(e_n, e_p, a, b):
    """Net pair rate with electron capture rate a and hole capture rate b."""
    return (e_n * e_p - a * b) / (e_n + e_p + a + b)


e_n, e_p = 200.0, 50.0                    # 1/s
G = pair_rate(e_n, e_p)
f_steady = e_p / (e_n + e_p)

# Integrate occupancy and emission counters from their definitions.
for rate_n, rate_p in ((e_n, e_p), (3.0, 70.0)):
    for f_start in (0.0, 1.0):
        def flow(t, y):
            return [-rate_n * y[0] + rate_p * (1 - y[0]),
                    rate_n * y[0], rate_p * (1 - y[0])]
        times = np.array([0.002, 0.02, 0.3, 1.0])
        sol = solve_ivp(flow, (0, 1), [f_start, 0, 0], t_eval=times,
                        method="DOP853", rtol=1e-10, atol=1e-12)
        assert sol.success
        expected = np.array(mean_counts(times, rate_n, rate_p, f_start))
        assert np.allclose(sol.y, expected, rtol=1e-7, atol=1e-8)

# Simulate individual centres, all filled at the start.
rng = np.random.default_rng(71)
number_simulated = 5000
wait_filled = rng.exponential(1 / e_n, (number_simulated, 200))
wait_empty = rng.exponential(1 / e_p, (number_simulated, 200))
finish = np.cumsum(wait_filled + wait_empty, axis=1)
assert finish[:, -1].min() > 2.0
pairs_in_second = np.sum((finish > 1.0) & (finish <= 2.0), axis=1)
simulated_rate = pairs_in_second.mean()
standard_error = pairs_in_second.std(ddof=1) / np.sqrt(number_simulated)
# Five standard errors allow for the finite random sample.
assert abs(simulated_rate - G) < 5 * standard_error
simulated_filled = wait_filled.sum() / (wait_filled + wait_empty).sum()
assert abs(simulated_filled - f_steady) < 0.002

# Solve the balance with capture, then compare its net electron flux.
for a, b in ((60.0, 40.0), (500.0, 3.0), (400.0, 100.0)):
    def imbalance(f):
        electron_net = e_n * f - a * (1 - f)
        hole_net = e_p * (1 - f) - b * f
        return electron_net - hole_net
    f_root = brentq(imbalance, 0, 1, xtol=1e-14)
    flux = e_n * f_root - a * (1 - f_root)
    assert abs(flux - net_rate(e_n, e_p, a, b)) < 1e-8

# Device parameters; cm, s, V and K unless named otherwise.
T = 300.0
core_width, core_height, length = 500e-7, 220e-7, 0.1
intrinsic_width, voltage = 2500e-7, 5.0
centre_density = 1e15
n_i = 1e10
contact_density = 1e18
drift_speed = 5e6
q, kB, hbar = const.e, const.k, const.hbar
kT_eV = kB * T / q
field = voltage / intrinsic_width
field_SI = 100 * field
permittivity = 11.7 * const.epsilon_0
volume = core_width * core_height * length
centres = centre_density * volume
total_pairs = centres * G
dark_pA = q * total_pairs * 1e12

# Residual carriers and spill-over from the doped contacts.
residual = centre_density * G * core_width / drift_speed
c_n, c_p = e_n / n_i, e_p / n_i
capture_loss = G - net_rate(e_n, e_p, c_n * residual, c_p * residual)
spill_nm = kT_eV / field * np.log(contact_density / n_i) * 1e7
margin_nm = (intrinsic_width - core_width) / 2 * 1e7
assert spill_nm < margin_nm
assert capture_loss < 0.01 * G

# Field change across the core if filled or empty centres are charged.
# This planar estimate ignores field leaving through the top and bottom;
# in an oxide-clad core the change is roughly half as large.
sheet = q * centre_density * 1e6 * core_width * 1e-2
field_acceptor = sheet * f_steady / permittivity / 100
field_donor = sheet * (1 - f_steady) / permittivity / 100

# Coulomb barrier lowering along the field, checked by locating its top.
lowering = np.sqrt(q * field_SI / (np.pi * permittivity))
def minus_barrier(r_nm):
    r = r_nm * 1e-9
    return q / (4 * np.pi * permittivity * r) + field_SI * r
top = minimize_scalar(minus_barrier, bounds=(0.5, 100), method="bounded",
                      options={"xatol": 1e-8})
assert top.success and abs(top.fun / lowering - 1) < 1e-8
coulomb_factor = np.exp(lowering / kT_eV)
G_donor = pair_rate(e_n * coulomb_factor, e_p)
G_acceptor = pair_rate(e_n, e_p * coulomb_factor)

# Semiclassical phonon-assisted tunnelling through a triangular barrier.
# The formula fails at this field: most of the integral comes from energies
# where the tunnelling exponent is below one. The exact density of states
# gives a factor of about 1.003.
activation = 0.56                         # eV, roughly half the gap; ignores gap shrinkage on heating
mass = 0.25 * const.m_e
kT = kB * T
K = 4 * np.sqrt(2 * mass) * kT**1.5 / (3 * hbar * q * field_SI)
barrier_length = kT / (q * field_SI)
action = quad(lambda s: 2 * barrier_length / hbar
              * np.sqrt(2 * mass * kT * (1 - s)), 0, 1)[0]
assert abs(action / K - 1) < 1e-7
tunnel_extra = quad(lambda u: np.exp(u - K * u**1.5),
                    0, activation / kT_eV, epsabs=1e-10, limit=200)[0]
G_tunnel = pair_rate(e_n * (1 + tunnel_extra), e_p * (1 + tunnel_extra))

# Rough electron impact-ionization coefficient.
ionization = 7e5 * np.exp(-1.23e6 / field)
ionization_probability = ionization * intrinsic_width

# Thermal emission ratio checked from a flux integral over a parabolic band.
T_hot = T + 10
def thermal_flux(temperature):
    energy = kB * temperature / q
    integral = quad(lambda E: E * np.exp(-E / energy), 0, 40 * energy)[0]
    return integral * np.exp(-activation / energy)
heat_factor = (T_hot / T)**2 * np.exp(
    activation * q / kB * (1 / T - 1 / T_hot))
assert abs(thermal_flux(T_hot) / thermal_flux(T) / heat_factor - 1) < 1e-7
G_hot = pair_rate(e_n * heat_factor, e_p * heat_factor)

# Weak guided light, with equal rough electron and hole cross sections.
optical_section = 1e-17
photon_energy = const.h * const.c / 1550e-9
core_area = core_width * core_height
power_equal = e_p * photon_energy * core_area / optical_section
optical_rate = optical_section * power_equal / (photon_energy * core_area)
G_light = pair_rate(e_n + optical_rate, e_p + optical_rate)

# Generation at the top and bottom surfaces of the intrinsic region.
surface_speed = 10.0
surface_area = 2 * intrinsic_width * length
surface_pairs = surface_speed * n_i / 2 * surface_area
surface_pA = q * surface_pairs * 1e12

_, electrons_1s, holes_1s = mean_counts(1.0, e_n, e_p, 1.0)

print(f"Electron emission rate when filled: {e_n:.0f} 1/s")
print(f"Hole emission rate when empty: {e_p:.0f} 1/s")
print(f"Mean wait when filled: {1000/e_n:.1f} ms")
print(f"Mean wait when empty: {1000/e_p:.1f} ms")
print(f"Mean cycle time: {1000*(1/e_n+1/e_p):.1f} ms")
print(f"Steady filled probability: {f_steady:.3f} (no unit)")
print(f"Pair rate per centre: {G:.3f} 1/s")
print(f"Simulated pair rate: {simulated_rate:.2f} 1/s")
print(f"Standard error of simulated rate: {standard_error:.2f} 1/s")
print(f"Occupancy relaxation time: {1000/(e_n+e_p):.2f} ms")
print(f"Electrons in first second, start filled: {electrons_1s:.2f}")
print(f"Holes in first second, start filled: {holes_1s:.2f}")
print(f"Temperature: {T:.0f} K")
print(f"Core width: {core_width*1e7:.0f} nm")
print(f"Core height: {core_height*1e7:.0f} nm")
print(f"Core length: {length*10:.1f} mm")
print(f"Intrinsic width: {intrinsic_width*1e7:.0f} nm")
print(f"Total potential drop: {voltage:.1f} V")
print(f"Mean field: {field/1e6:.3f} MV/cm")
print(f"Centre density: {centre_density:.1e} 1/cm3")
print(f"Core volume: {volume:.3e} cm3")
print(f"Number of centres: {centres:.3e}")
print(f"Total pair rate from centres: {total_pairs:.3e} 1/s")
print(f"Dark current from centres: {dark_pA:.3f} pA")
print(f"Rough intrinsic density: {n_i:.1e} 1/cm3")
print(f"Rough drift speed: {drift_speed:.1e} cm/s")
print(f"Residual carrier density, upper estimate: {residual:.2e} 1/cm3")
print(f"Pair rate lost to recapture: {capture_loss:.2e} 1/s")
print(f"Contact carrier density: {contact_density:.1e} 1/cm3")
print(f"Spill-over distance to intrinsic density, upper estimate: {spill_nm:.0f} nm")
print(f"Gap between contact and core: {margin_nm:.0f} nm")
print(f"Field change without cladding leakage, acceptor-like: {field_acceptor/1e6:.4f} MV/cm")
print(f"Field change without cladding leakage, donor-like: {field_donor/1e6:.4f} MV/cm")
print(f"Coulomb barrier lowering at the mean field: {lowering:.4f} eV")
print(f"Coulomb emission factor, upper estimate: {coulomb_factor:.2f}")
print(f"Pair rate, donor-like enhancement, upper estimate: {G_donor:.1f} 1/s")
print(f"Pair rate, acceptor-like enhancement, upper estimate: {G_acceptor:.1f} 1/s")
print(f"Rough tunnelling mass: {mass/const.m_e:.2f} electron masses")
print(f"Semiclassical tunnelling factor, not valid at this field: {1+tunnel_extra:.2f}")
print(f"Pair rate implied by that invalid factor: {G_tunnel:.1f} 1/s")
print(f"Impact-ionization probability: {ionization_probability:.1e}")
print(f"Rough thermal activation energy: {activation:.2f} eV")
print(f"Emission factor for a 10 K rise: {heat_factor:.2f}")
print(f"Pair rate at {T_hot:.0f} K: {G_hot:.1f} 1/s")
print(f"Rough optical cross section: {optical_section:.1e} cm2")
print(f"1550 nm power adding {optical_rate:.0f} 1/s to each rate: "
      f"{power_equal*1e9:.2f} nW")
print(f"Pair rate with that light: {G_light:.1f} 1/s")
print(f"Rough surface generation speed: {surface_speed:.0f} cm/s")
print(f"Additional surface dark current, upper estimate: {surface_pA:.3f} pA")
print("finished without a failed check")
```

Printed output:

```
Electron emission rate when filled: 200 1/s
Hole emission rate when empty: 50 1/s
Mean wait when filled: 5.0 ms
Mean wait when empty: 20.0 ms
Mean cycle time: 25.0 ms
Steady filled probability: 0.200 (no unit)
Pair rate per centre: 40.000 1/s
Simulated pair rate: 40.01 1/s
Standard error of simulated rate: 0.07 1/s
Occupancy relaxation time: 4.00 ms
Electrons in first second, start filled: 40.64
Holes in first second, start filled: 39.84
Temperature: 300 K
Core width: 500 nm
Core height: 220 nm
Core length: 1.0 mm
Intrinsic width: 2500 nm
Total potential drop: 5.0 V
Mean field: 0.020 MV/cm
Centre density: 1.0e+15 1/cm3
Core volume: 1.100e-10 cm3
Number of centres: 1.100e+05
Total pair rate from centres: 4.400e+06 1/s
Dark current from centres: 0.705 pA
Rough intrinsic density: 1.0e+10 1/cm3
Rough drift speed: 5.0e+06 cm/s
Residual carrier density, upper estimate: 4.00e+05 1/cm3
Pair rate lost to recapture: 1.60e-03 1/s
Contact carrier density: 1.0e+18 1/cm3
Spill-over distance to intrinsic density, upper estimate: 238 nm
Gap between contact and core: 1000 nm
Field change without cladding leakage, acceptor-like: 0.0015 MV/cm
Field change without cladding leakage, donor-like: 0.0062 MV/cm
Coulomb barrier lowering at the mean field: 0.0314 eV
Coulomb emission factor, upper estimate: 3.37
Pair rate, donor-like enhancement, upper estimate: 46.5 1/s
Pair rate, acceptor-like enhancement, upper estimate: 91.4 1/s
Rough tunnelling mass: 0.25 electron masses
Semiclassical tunnelling factor, not valid at this field: 1.30
Pair rate implied by that invalid factor: 51.8 1/s
Impact-ionization probability: 3.4e-25
Rough thermal activation energy: 0.56 eV
Emission factor for a 10 K rise: 2.15
Pair rate at 310 K: 85.9 1/s
Rough optical cross section: 1.0e-17 cm2
1550 nm power adding 50 1/s to each rate: 0.70 nW
Pair rate with that light: 71.4 1/s
Rough surface generation speed: 10 cm/s
Additional surface dark current, upper estimate: 0.401 pA
finished without a failed check
```
